# Lateral Stability of a Biased Line Between Two Grounded Neighbours: a program that tests the result

```python
# Result under test: a line on a lateral spring K, biased at V midway between two
# fixed grounded neighbours, loses stability at zero displacement at
#     V_c = sqrt(K g^3 / (2 eps0 A)).
# g: gap on each side; A: facing area of one side; x: lateral displacement;
# xi = x/g; v = V/V_c. Clamped line: length L, height h, width w, modulus E.
# SI units inside the program unless a name says otherwise; the Laplace section
# works in nm.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

mp.mp.dps = 30
eps0, q_e, k_B = const.epsilon_0, const.e, const.k
nm = 1e-9

# Rough input values for a suspended TiN line
width, height, gap, length = 20*nm, 40*nm, 20*nm, 1500*nm
modulus = 400e9
work_function_eV = 4.5
V_use = 1.0
temperature = 378.0
offset = 1*nm
stress = 100e6
enhancement = 10.0

# ---------- clamped line: effective spring ----------
root_q = brentq(lambda q: np.cosh(q)*np.cos(q) - 1, 4.0, 5.0)
inertia = height*width**3/12
K = root_q**4*modulus*inertia/length**3
area = height*length
V_c = np.sqrt(K*gap**3/(2*eps0*area))

n = 199
step = 1/(n + 1)
D2 = (np.diag(-2*np.ones(n)) + np.diag(np.ones(n-1), 1)
      + np.diag(np.ones(n-1), -1))/step**2
D4 = (np.diag(6*np.ones(n)) + np.diag(-4*np.ones(n-1), 1)
      + np.diag(-4*np.ones(n-1), -1) + np.diag(np.ones(n-2), 2)
      + np.diag(np.ones(n-2), -2))
D4[0, 0] = D4[-1, -1] = 7      # zero slope at the clamps
D4 /= step**4


def lowest(matrix, weight=None):
    values, vectors = eigh(matrix, weight, subset_by_index=[0, 0])
    return values[0], vectors[:, 0]


def slope_integral(u):
    return np.sum(np.diff(np.concatenate(([0], u, [0])))**2)/step


beam_eigenvalue, mode = lowest(D4)
mode = mode/np.sqrt(step*np.sum(mode**2))
assert abs(beam_eigenvalue/root_q**4 - 1) < 3e-3   # grid error of order step^2
V_c_beam = np.sqrt(beam_eigenvalue*modulus*inertia/length**4
                   * gap**3/(2*eps0*height))
assert abs(V_c_beam/V_c - 1) < 2e-3


# ---------- threshold from the energy itself ----------
def capacitance(xi):
    return eps0*area/gap*(1/(1 - xi) + 1/(1 + xi))


def energy_fixed_V(xi, V):
    return K*gap**2*xi**2/2 - capacitance(xi)*V**2/2


def energy_fixed_Q(xi, Q):
    return K*gap**2*xi**2/2 + Q**2/(2*capacitance(xi))


def curvature(energy, drive):
    return float(mp.diff(lambda s: energy(s, mp.mpf(drive)), 0, 2))


V_num = brentq(lambda V: curvature(energy_fixed_V, V), 0.1, 50, xtol=1e-12)
C_centre = float(capacitance(0.0))
Q_num = brentq(lambda V: curvature(energy_fixed_Q, C_centre*V), 0.1, 50,
               xtol=1e-12)
assert abs(V_num/V_c - 1) < 1e-8
assert abs(Q_num/V_c - 1) < 1e-8
assert float(mp.diff(lambda s: energy_fixed_V(s, mp.mpf(V_c)), 0, 4)) < 0


# ---------- motion on both sides of the threshold ----------
def plate_force(xi, V):
    return eps0*area*V**2/(2*gap**2)*(1/(1 - xi)**2 - 1/(1 + xi)**2)


def escapes(v, start):
    def motion(t, y):
        return [y[1], -y[0] + plate_force(y[0], v*V_c)/(K*gap)]

    def near_contact(t, y):
        return abs(y[0]) - 0.8
    near_contact.terminal = True
    run = solve_ivp(motion, (0, 200), [start, 0], events=near_contact,
                    rtol=1e-9, atol=1e-12)
    assert run.success
    return len(run.t_events[0]) > 0


assert not escapes(0.98, 0.001)
assert escapes(1.02, 0.001)
assert escapes(1.0, 0.05)
assert not escapes(0.98, 0.13)
assert escapes(0.98, 0.15)

# ---------- unstable equilibria and barrier ----------
v_use = V_use/V_c
for v in (0.3, 0.7, 0.95, v_use):
    xi_num = brentq(lambda s: plate_force(s, v*V_c) - K*gap*s, 1e-3, 0.99)
    rise = energy_fixed_V(xi_num, v*V_c) - energy_fixed_V(0.0, v*V_c)
    assert abs(xi_num - np.sqrt(1 - v)) < 1e-8
    assert abs(rise/(K*gap**2/2*(1 - v)**2) - 1) < 1e-6
xi_unstable = np.sqrt(1 - v_use)
barrier_eV = K*gap**2/2*(1 - v_use)**2/q_e

# ---------- one neighbour only ----------
one_side = minimize_scalar(lambda s: -2*K*gap**3*s*(1 - s)**2/(eps0*area),
                           bounds=(0, 1), method='bounded',
                           options={'xatol': 1e-10})
V_one = np.sqrt(-one_side.fun)
assert abs(V_one/np.sqrt(8*K*gap**3/(27*eps0*area)) - 1) < 1e-8
assert abs(V_c/V_one - np.sqrt(27/16)) < 1e-7


# ---------- rest position off centre ----------
def fold_formula(d):
    s = brentq(lambda z: 4*z**3 - d*(1 + 3*z**2), d, 1, xtol=1e-14)
    return s, np.sqrt((1 - s**2)**3/(1 + 3*s**2))


def fold_numeric(d):
    best = minimize_scalar(lambda s: -K*gap*(s - d)/plate_force(s, 1.0),
                           bounds=(d*1.0001, 0.95), method='bounded',
                           options={'xatol': 1e-10})
    return np.sqrt(-best.fun)/V_c


for d in (0.001, 0.02, 0.05, 0.2):
    assert abs(fold_numeric(d)/fold_formula(d)[1] - 1) < 1e-6
small_d = 1e-4
assert abs((1 - fold_numeric(small_d))/(1.5*(small_d**2/2)**(1/3)) - 1) < 0.01
d_use = offset/gap
xi_fold, v_fold = fold_formula(d_use)
v_fold_approx = 1 - 1.5*(d_use**2/2)**(1/3)

# ---------- stretching of the clamped line ----------
I1 = slope_integral(mode)
I4 = step*np.sum(mode**4)


def stretch_ratio(gap_over_width):
    return 3*I1**2*gap_over_width**2/(root_q**4*I4)


def bent_v_squared(rms, gap_over_width):
    # self-consistent bent equilibrium with given rms displacement in units of g
    u = rms*mode
    previous = 0.0
    for _ in range(40):
        tension = 6*gap_over_width**2*slope_integral(u)
        value, u = lowest(D4 - tension*D2, np.diag(1/(1 - u**2)**2))
        u *= rms/np.sqrt(step*np.sum(u**2))
        if abs(value - previous) < 1e-7*value:
            break
        previous = value
    return value/beam_eigenvalue


rms_test = 0.02
for aspect in (1.0, 2.0):
    found = (bent_v_squared(rms_test, aspect) - 1)/rms_test**2
    expected = 2*I4*(stretch_ratio(aspect) - 1)
    assert abs(found/expected - 1) < 0.03
    assert (found < 0) == (stretch_ratio(aspect) < 1)
R_use = stretch_ratio(gap/width)
critical_aspect = 1/np.sqrt(stretch_ratio(1.0))

# ---------- residual stress in the film ----------
reduced_tension = stress*width*height*length**2/(modulus*inertia)
V_tensile = V_c*np.sqrt(lowest(D4 - reduced_tension*D2)[0]/beam_eigenvalue)
V_compressive = V_c*np.sqrt(lowest(D4 + reduced_tension*D2)[0]/beam_eigenvalue)
buckling_number = lowest(D4, -D2)[0]
assert abs(buckling_number/(4*np.pi**2) - 1) < 3e-3
buckling_stress = 4*np.pi**2*modulus*inertia/(width*height*length**2)


# ---------- fringing field from the two-dimensional Laplace equation ----------
def laplace_capacitance(height_nm, shift_nm, cell_nm):
    # capacitance per length over eps0; upper half solved, mirror plane at y = 0
    w_nm, g_nm = width/nm, gap/nm
    half = w_nm/2
    x = np.arange(-110, 110 + cell_nm/2, cell_nm)
    y = np.arange(0, height_nm/2 + 60 + cell_nm/2, cell_nm)
    X, Y = np.meshgrid(x, y, indexing='ij')
    tiny = 1e-6
    low = Y <= height_nm/2 + tiny
    centre = low & (np.abs(X - shift_nm) <= half + tiny)
    sides = (low & (np.abs(X) >= half + g_nm - tiny)
             & (np.abs(X) <= half + g_nm + w_nm + tiny))
    fixed = centre | sides
    fixed[0, :] = fixed[-1, :] = True
    fixed[:, -1] = True
    index = np.arange(X.size).reshape(X.shape)
    a = np.concatenate((index[:-1, :].ravel(), index[:, :-1].ravel()))
    b = np.concatenate((index[1:, :].ravel(), index[:, 1:].ravel()))
    horizontal = np.ones((len(x) - 1, len(y)))
    horizontal[:, 0] = 0.5
    horizontal[:, -1] = 0.5
    weight = np.concatenate((horizontal.ravel(),
                             np.ones(len(x)*(len(y) - 1))))
    rows = np.concatenate((a, b, a, b))
    cols = np.concatenate((a, b, b, a))
    data = np.concatenate((weight, weight, -weight, -weight))
    lap = coo_matrix((data, (rows, cols)), shape=(X.size, X.size)).tocsr()
    potential = centre.ravel().astype(float)
    free = np.flatnonzero(~fixed.ravel())
    source = -(lap @ potential)[free]
    potential[free] = spsolve(lap[free][:, free].tocsc(), source)
    return 2*potential @ (lap @ potential)


shift = 4.0
g_nm = gap/nm
plate_rise_per_height = 2*shift**2/(g_nm*(g_nm**2 - shift**2))


def capacitance_rise(height_nm, cell_nm):
    return (laplace_capacitance(height_nm, shift, cell_nm)
            - laplace_capacitance(height_nm, 0.0, cell_nm))


h_nm = height/nm
rise_single = capacitance_rise(h_nm, 1.0)
rise_double = capacitance_rise(2*h_nm, 1.0)
fringe = rise_single/(h_nm*plate_rise_per_height)
fringe_coarse = capacitance_rise(h_nm, 2.0)/(h_nm*plate_rise_per_height)
plate_check = (rise_double - rise_single)/(h_nm*plate_rise_per_height)
assert abs(plate_check - 1) < 0.03      # added height acts as ideal plates
assert abs(fringe - fringe_coarse) < 0.05   # corner error of the grid
V_fringe = V_c/np.sqrt(fringe)

# ---------- Casimir attraction, ideal-metal plates ----------
def casimir_pressure(distance):
    return np.pi**2*const.hbar*const.c/(240*distance**4)


dx = 1e-3*gap
casimir_stiffness = area*((casimir_pressure(gap - dx) - casimir_pressure(gap + dx))
                          - (casimir_pressure(gap + dx)
                             - casimir_pressure(gap - dx)))/(2*dx)
assert abs(casimir_stiffness/(8*casimir_pressure(gap)*area/gap) - 1) < 1e-4
V_casimir = V_c*np.sqrt(1 - casimir_stiffness/K)

# ---------- thermal motion and field emission ----------
thermal_rms = np.sqrt(k_B*temperature/(K*(1 - v_use**2)))
field = V_c/gap
local_field = enhancement*field
image = q_e/(16*np.pi*eps0)
disc = np.sqrt(work_function_eV**2 - 4*local_field*image)
x_in = (work_function_eV - disc)/(2*local_field)
x_out = (work_function_eV + disc)/(2*local_field)
assert x_out < gap


def decay(x):
    height_eV = work_function_eV - local_field*x - image/x
    return np.sqrt(2*const.m_e*q_e*max(height_eV, 0.0))/const.hbar


# The local field is taken as constant out to x_out. That needs a potential drop
# local_field*x_out of about 4.4 V, more than the applied V_c, so the exponent is
# far too small and the current far too large for the real line.
# lengths in nm inside the quadrature keep it well scaled
exponent = 2*nm*quad(lambda s: decay(s*nm), x_in/nm, x_out/nm, limit=200)[0]
emission = (q_e**3*local_field**2/(8*np.pi*const.h*work_function_eV*q_e)
            * np.exp(-exponent))
emission_current = emission*2*area

# ---------- printed values ----------
print(f"Line width w = {width/nm:.0f} nm")
print(f"Line height h = {height/nm:.0f} nm")
print(f"Gap g = {gap/nm:.0f} nm")
print(f"Free length L = {length/nm:.0f} nm")
print(f"Young's modulus (rough, TiN) = {modulus/1e9:.0f} GPa")
print(f"Clamped-line root q = {root_q:.5f}")
print(f"q^4 = {root_q**4:.2f}")
print(f"Second moment I = {inertia/nm**4:.0f} nm^4")
print(f"Facing area A = {area/nm**2:.0f} nm^2")
print(f"Effective spring K = {K:.4f} N/m")
print(f"Threshold V_c (formula) = {V_c:.4f} V")
print(f"Threshold from energy curvature = {V_num:.4f} V")
print(f"Threshold from beam diagonalization = {V_c_beam:.4f} V")
print(f"Mean field at V_c = {field/1e8:.3f} MV/cm")
print(f"One-neighbour pull-in voltage, rigid line = {V_one:.4f} V")
print(f"Ratio V_c / one-neighbour value, rigid line = {V_c/V_one:.4f}")
print(f"Voltage of use = {V_use:.2f} V, v = {v_use:.4f}")
print(f"Remaining stiffness fraction 1-v^2 = {1-v_use**2:.4f}")
print(f"Rigid-line unstable equilibrium at {xi_unstable*gap/nm:.2f} nm")
print(f"Rigid-line barrier at voltage of use = {barrier_eV:.0f} eV")
print(f"Centring error = {offset/nm:.1f} nm, d = {d_use:.3f}")
print(f"Rigid-line fold displacement from midpoint = {xi_fold*gap/nm:.2f} nm")
print(f"Rigid-line fold voltage / V_c, exact = {v_fold:.4f}")
print(f"Rigid-line fold voltage / V_c, small-d law = {v_fold_approx:.4f}")
print(f"Rigid-line fold voltage = {v_fold*V_c:.3f} V")
print(f"Mode integrals I1 = {I1:.3f}, I4 = {I4:.4f}")
print(f"Stretching / electric quartic ratio R = {R_use:.3f}")
print(f"g/w at which R = 1: {critical_aspect:.3f}")
print(f"Fringing factor on electric stiffness = {fringe:.3f}")
print(f"Same factor on coarser grid = {fringe_coarse:.3f}")
print(f"Added-height plate check (ideal 1) = {plate_check:.4f}")
print(f"V_c with fringing = {V_fringe:.2f} V")
print(f"Assumed residual stress size = {stress/1e6:.0f} MPa")
print(f"V_c with tensile stress = {V_tensile:.2f} V")
print(f"V_c with compressive stress = {V_compressive:.2f} V")
print(f"Buckling stress = {buckling_stress/1e6:.0f} MPa")
print(f"Casimir pressure, ideal metal = {casimir_pressure(gap)/1e3:.2f} kPa")
print(f"Casimir stiffness / K = {casimir_stiffness/K:.3f}")
print(f"V_c with ideal Casimir force = {V_casimir:.2f} V")
print(f"Temperature of use = {temperature:.0f} K")
print(f"Thermal energy kT = {k_B*temperature/q_e:.4f} eV")
print(f"Thermal rms displacement, lowest mode, span average = {thermal_rms/nm:.3f} nm")
print(f"Work function (rough) = {work_function_eV:.1f} eV")
print(f"Assumed field enhancement = {enhancement:.0f}")
print(f"Local field at V_c = {local_field/1e8:.1f} MV/cm")
print(f"Tunnelling exponent, drop not limited to V_c = {exponent:.1f}")
print(f"Field-emission density, drop not limited to V_c = {emission/1e4:.1e} A/cm2")
print(f"Field-emission current, drop not limited to V_c = {emission_current:.1e} A")
print("verified")
```

Printed output:

```
Line width w = 20 nm
Line height h = 40 nm
Gap g = 20 nm
Free length L = 1500 nm
Young's modulus (rough, TiN) = 400 GPa
Clamped-line root q = 4.73004
q^4 = 500.56
Second moment I = 26667 nm^4
Facing area A = 60000 nm^2
Effective spring K = 1.5820 N/m
Threshold V_c (formula) = 3.4513 V
Threshold from energy curvature = 3.4513 V
Threshold from beam diagonalization = 3.4510 V
Mean field at V_c = 1.726 MV/cm
One-neighbour pull-in voltage, rigid line = 2.6568 V
Ratio V_c / one-neighbour value, rigid line = 1.2990
Voltage of use = 1.00 V, v = 0.2897
Remaining stiffness fraction 1-v^2 = 0.9160
Rigid-line unstable equilibrium at 16.86 nm
Rigid-line barrier at voltage of use = 996 eV
Centring error = 1.0 nm, d = 0.050
Rigid-line fold displacement from midpoint = 4.91 nm
Rigid-line fold voltage / V_c, exact = 0.8386
Rigid-line fold voltage / V_c, small-d law = 0.8384
Rigid-line fold voltage = 2.894 V
Mode integrals I1 = 12.301, I4 = 1.8518
Stretching / electric quartic ratio R = 0.490
g/w at which R = 1: 1.429
Fringing factor on electric stiffness = 1.147
Same factor on coarser grid = 1.159
Added-height plate check (ideal 1) = 1.0004
V_c with fringing = 3.22 V
Assumed residual stress size = 100 MPa
V_c with tensile stress = 4.10 V
V_c with compressive stress = 2.63 V
Buckling stress = 234 MPa
Casimir pressure, ideal metal = 8.13 kPa
Casimir stiffness / K = 0.123
V_c with ideal Casimir force = 3.23 V
Temperature of use = 378 K
Thermal energy kT = 0.0326 eV
Thermal rms displacement, lowest mode, span average = 0.060 nm
Work function (rough) = 4.5 eV
Assumed field enhancement = 10
Local field at V_c = 17.3 MV/cm
Tunnelling exponent, drop not limited to V_c = 31.4
Field-emission density, drop not limited to V_c = 2.3e-06 A/cm2
Field-emission current, drop not limited to V_c = 2.7e-15 A
verified
```
